# k-grid convergence of exciton binding energies in a Wannier-Mott model, part 2

How fine must a uniform k-grid be for an exciton, given the divergent $q=0$ term of the electron-hole attraction? A GaAs-like model has exact binding 0.00675 eV. On a $20^3$ grid it gives 0.00055 eV with that term dropped, 0.046 eV with it averaged over a sphere, and 0.053 eV with a Madelung-type correction. Neighbouring coarse grids would not expose the first failure, because the uncorrected binding hardly depends on their spacing.

Atomic units are used, with energies counted from the gap. Two parabolic bands have reduced mass $\mu$, dielectric constant $\varepsilon$ and unit Bloch overlaps. Each grid point has volume $\Delta^3$, $L=2\pi/\Delta$, $V=L^3$, and

$$H_{\mathbf k\mathbf k'}=\frac{k^2}{2\mu}\delta_{\mathbf k\mathbf k'}-\frac{1}{V}\frac{4\pi}{\varepsilon|\mathbf k-\mathbf k'|^2}.$$

For $\Delta\to0$ this is hydrogen with $a=\varepsilon/\mu$, $\mathrm{Ry}^*=\mu/2\varepsilon^2=1/(2\varepsilon a)$, ground state $\psi=(\pi a^3)^{-1/2}e^{-r/a}$ and

$$\phi(k)=\frac{8\sqrt\pi\,a^{3/2}}{(1+k^2a^2)^2}.$$

Errors are $\delta=(E_b-\mathrm{Ry}^*)/\mathrm{Ry}^*$ with $E_b=-E$, and $u=a/L=a\Delta/2\pi$.

The grid points are the reciprocal vectors $\mathbf G$ of a supercell lattice $\{\mathbf R\}$. With $q=0$ dropped, the potential is $-v/\varepsilon$, where

$$v(\mathbf r)=\frac1r-\frac{\alpha}{L}+\frac{2\pi r^2}{3V}+h(\mathbf r),\qquad\nabla^2h=0,\quad h(0)=0,$$

$$E=-\mathrm{Ry}^*+\frac{\alpha}{\varepsilon L}-\frac{2\pi\langle r^2\rangle}{3\varepsilon V}+\dots$$

with $\alpha=2.8373$ (sc) or $2.8883$ (fcc). Omitted are a $u^6$ term and the exciton's overlap with its periodic images. A diagonal value $-s/\varepsilon L$ leaves eigenvectors untouched and gives

$$\delta_s=-2(\alpha-s)u+4\pi u^3 .$$

Dropping means $s=0$, the sphere $s=2.4814$, the sc cube $s=C/\pi=2.4427$, and Madelung $s=\alpha$, which leaves the cubic law $4\pi u^3$. The linear coefficient in $a\Delta$ is $(\alpha-s)/\pi$. An envelope estimate of the dropped case, counting only the lost sphere, gave $\delta\approx-0.79\,a\Delta$.

Averaging every cell on an sc grid gives a potential $\bar v$ whose home ($\mathbf R=0$) term is $1/r-\pi^2r/6L^2+\dots$, with $E+\mathrm{Ry}^*=\pi^2\langle r\rangle/6\varepsilon L^2-3\zeta(3)\langle r^2\rangle/\varepsilon L^3$ and

$$\delta_{\rm avg}=-\frac{\pi^2}{2}u^2+18\zeta(3)u^3,\qquad18\zeta(3)=21.637 .$$

## Cutoff and coarse limit

A numerical grid ends at some $|\mathbf k|=K$. Set $a=1$ and measure energy in $2\,\mathrm{Ry}^*$, so that $E=-\tfrac12$. Let $P$ project on $k<K$ and $Q=1-P$. From $(H-E)\psi=0$ follow $(H-E)P\psi=-(H-E)Q\psi$ and $\langle\psi|(H-E)|Q\psi\rangle=0$, so $\langle P\psi|H-E|P\psi\rangle=\langle Q\psi|H-E|Q\psi\rangle$. The variational principle then bounds the energy rise by $\langle Q\psi|H-E|Q\psi\rangle/\langle P\psi|P\psi\rangle$. At large $K$ the kinetic part dominates:

$$\int_K^\infty\frac{4\pi k^2dk}{(2\pi)^3}\,\frac{64\pi}{k^8}\,\frac{k^2}{2}=\frac{16}{\pi}\int_K^\infty\frac{dk}{k^4}=\frac{16}{3\pi K^3}.$$

The potential part $-\langle Q\psi|1/r|Q\psi\rangle$ is negative and smaller by one power of $K$, since it scales as norm times $K$ against norm times $K^2$; relaxation within $P$ lowers the energy further. The leading term therefore overestimates the loss. On the fcc grid with $L/a=10$, with $K$ taken as the radius of the sphere whose volume equals that of the retained cells, the computed change between $Ka=8$ and $12$ is 0.784 of the predicted one; this figure belongs to that grid and includes the effect of its discrete shells. In units of $\mathrm{Ry}^*$ the leading loss is $32/3\pi(Ka)^3$, which reaches 1% at $Ka=6.98$, a cautious value for the reason just given.

In the opposite regime $L\ll a$ the lowest state is the single point $\mathbf k=0$, weakly mixed with the others. With $\mathbf G=2\pi\mathbf g/L$ the coupling is $4\pi/\varepsilon VG^2=1/(\pi\varepsilon Lg^2)$ and the denominator is $G^2/2\mu=2\pi^2g^2/\mu L^2$; their ratio, $L/(2\pi^3a\,g^4)$, is the small parameter. Without a diagonal term the first order vanishes, and at second order $L$ cancels:

$$E_b=\sum_{\mathbf g\ne0}\frac{1}{\pi^2\varepsilon^2L^2g^4}\,\frac{\mu L^2}{2\pi^2g^2}=\frac{\mathrm{Ry}^*}{\pi^4}\sum_{\mathbf g\neq0}\frac1{g^6}.$$

For fcc the sum within $|\mathbf g|\le7$ gives $0.0744\,\mathrm{Ry}^*$, against $0.0753\,\mathrm{Ry}^*$ from diagonalization at $L/a=0.1$. This plateau is the false convergence of the opening paragraph. A diagonal term adds $2su\,\mathrm{Ry}^*$, which for $u>1$ exceeds the true binding several times and grows as the grid coarsens. A value of $s$ fitted to one grid could reproduce the binding energy there, but no $s$ repairs the wavefunction, because $s$ does not change the eigenvector.

## Comparison with diagonalization

The cusp of $\psi$ makes the cutoff error comparable to the cubic term, so the program tests the laws sharply with the smooth kernel $4\pi e^{-q^2/4\beta^2}/q^2$ at $\beta a=2$, whose continuum limit $\mathrm{erf}(\beta r)/r$ is solved independently on a radial mesh. The periodic potential is then $v$ convolved with a normalized Gaussian of mean square radius $3/2\beta^2$, which turns $r^2$ into $r^2+3/2\beta^2$ and adds $\pi/\beta^2V$ to the cubic term; in the home term of $\bar v$, $\langle r\rangle$ becomes $\langle r\,\mathrm{erf}\,\beta r\rangle$. In units of $2\,\mathrm{Ry}^*$, the fcc grid at $L/a=16$ gives $E-E_0=0.178116$ and $\alpha/L=0.180518$. The difference, $0.002402$, is 1.015 times the predicted cubic term $0.002366$. At $L/a=18$ the ratio is 1.007 for fcc and 1.010 for sc, so the cubic coefficient is the same for both lattices while $\alpha$ differs. With all cells averaged, the two-term law gives $0.011577-0.003744=0.007833$ against the computed $0.007666$ at $L/a=16$, and $0.007409-0.001917=0.005492$ against $0.005426$ at $L/a=20$. The residuals are 1.4% and 0.9% of the quadratic term, while the cubic term is still a third and a quarter of it.

For the pure Coulomb kernel on fcc grids with $Ka=12$ and the leading cutoff term subtracted, $\delta$ in percent of $\mathrm{Ry}^*$ is:

| $L/a$ | $a\Delta$ | dropped | sphere | Madelung | $4\pi u^3$ |
|---|---|---|---|---|---|
| 6 | 1.047 | −79.1 | 3.59 | 17.15 | 5.82 |
| 7 | 0.898 | −73.7 | −2.83 | 8.80 | 3.66 |
| 8 | 0.785 | −67.7 | −5.62 | 4.55 | 2.45 |
| 10 | 0.628 | −56.2 | −6.56 | 1.58 | 1.26 |
| 11 | 0.571 | −51.4 | −6.32 | 1.08 | 0.94 |
| 12 | 0.524 | −47.3 | −5.99 | 0.79 | 0.73 |

The three schemes come from one diagonalization per row, since they differ by a constant. The subtracted cutoff term is $32/(3\pi\,12^3)=0.2\%$, and because it overestimates the loss, the entries are too high by a few hundredths of a percent.

The envelope estimate has the right exponent, and its coefficient 0.79 is 14% below the controlled 0.919; the missing 0.1295 is the error that the sphere leaves behind. The cubic law holds to about 10% of itself at $L/a=12$ and underestimates the error threefold at $L/a=6$. The excess over it is $4.55-2.45=2.10$ at $L/a=8$ and $1.58-1.26=0.32$ at $L/a=10$, a drop by 6.6, faster than the factor $(10/8)^6=3.8$ of a $u^6$ term. That image overlap supplies most of the excess is a conjecture consistent with this; the program does not separate the two contributions. The sphere column changes sign between $L/a=6$ and $7$ and is nearly flat from 10 to 12, because the negative linear term competes with the positive remainder. A grid test in that window would look converged at a value about 6% too low.

The grid needed for a tolerance is taken as the one beyond which the error stays below it. The dropped and sphere values solve $2(\alpha-s)u-4\pi u^3=$ tolerance; at $L/a=12$ that law gives $-2(0.4069)/12+0.0073=-6.05\%$ for the sphere against $-5.99\%$ computed, so it is adequate at larger $L$. The Madelung values are interpolated in the table, since the cubic law alone would give the too small $L/a=6.31$ and $10.79$.

| scheme (fcc) | $L/a$, 5% | $a\Delta$ | $L/a$, 1% | $a\Delta$ |
|---|---|---|---|---|
| dropped | 115.5 | 0.054 | 578 | 0.011 |
| sphere | 15.2 | 0.41 | 81.2 | 0.077 |
| Madelung | 7.85 | 0.80 | 11.2 | 0.56 |

All-cell averaging on sc reaches 1% at $L/a=19.6$, $a\Delta=0.32$, by its two-term law. At the 1% level the rule that $\Delta$ must lie well below $1/a$ is therefore strict when a linear term survives; with the Madelung term, a spacing of about $1/2a$ gives 1% in this model.

## GaAs and LiF

Both crystals have an fcc lattice with primitive volume $a_0^3/4$. An $N^3$ grid along the primitive reciprocal vectors corresponds to an fcc supercell of $N^3$ cells, so $L=Na_0/4^{1/3}$ and $N=(L/a)\,a\,4^{1/3}/a_0$, rounded up. The inputs are rough recalled sizes, with the electronic dielectric constant that screens a Bethe-Salpeter kernel without lattice polarization: $\mu\approx0.06$, $\varepsilon\approx11$, $a_0\approx5.7$ Å for GaAs and $\mu\approx0.7$, $\varepsilon\approx1.9$, $a_0\approx4.0$ Å for LiF.

For GaAs, $a=11/0.06$ bohr $=97$ Å, $1/a=0.0103$ Å$^{-1}$, $\mathrm{Ry}^*=0.06/(2\cdot11^2)$ hartree $=0.00675$ eV and $a_0/4^{1/3}=3.591$ Å, so $N=(97.0/3.591)\,L/a=27.0\,L/a$. For LiF, $a=1.44$ Å, $1/a=0.70$ Å$^{-1}$, $\mathrm{Ry}^*=2.6$ eV and $a_0/4^{1/3}=2.520$ Å, so $N=0.570\,L/a$. The Madelung scheme at 1%, for instance, needs $27.0\times11.23\approx300$ with $\Delta=0.0058$ Å$^{-1}$ in GaAs, and $0.570\times11.23=6.4$, hence $N=7$, with $\Delta=0.39$ Å$^{-1}$ in LiF. Rounded to two figures, which is already generous for such inputs:

| $N$ | GaAs 5% | GaAs 1% | LiF 5% | LiF 1% |
|---|---|---|---|---|
| dropped | 3100 | 16000 | 66 | 330 |
| sphere | 410 | 2200 | 9 | 47 |
| Madelung | 210 | 300 | 5 | 7 |

The $20^3$ grid for GaAs has $L/a=20/27.0=0.740$ and $a\Delta=8.5$, in the coarse regime. The uncorrected 0.00055 eV is $0.08\,\mathrm{Ry}^*$, close to the plateau. The sphere adds $2(2.4814/0.740)(0.00675\ \mathrm{eV})=0.0453$ eV and the Madelung term $2(2.8883/0.740)(0.00675\ \mathrm{eV})=0.0527$ eV, which reproduces 0.046 and 0.053 eV. These two values measure the diagonal term and carry almost no information on the exciton.

Even the best scheme asks for $2.8\times10^7$ points on a uniform GaAs grid, but the 1s state needs only those within $Ka\approx7$. At the 1% spacing their number is $\tfrac{4\pi}{3}(6.98\times11.23/2\pi)^3\approx8100$, the same for any material in this model whose zone reaches beyond $Ka\approx7$ (not LiF, whose whole $7^3$ grid holds 343 points). The sphere with the volume of the Brillouin zone has $K_{\rm BZ}a=105$, and the 1s weight outside it, the integral of $(32/\pi)x^2/(1+x^2)^4$ over $x=ka$, is about $2\times10^{-10}$. For the lowest exciton of this model a dense patch around the band edge does the work of the full grid. The price is that the analysis above covers a uniform patch only; a grid of mixed spacing has no single supercell and no single $\alpha$.

For LiF the difficulty is the model. The radius 1.44 Å is shorter than the bond length of 2.0 Å, and $K_{\rm BZ}a=2.2$. The weight outside the zone-volume sphere is only 2%, yet restricting $k$ to it lowers the binding to $0.88\,\mathrm{Ry}^*$, from 2.6 to 2.3 eV; the leading cutoff formula, which would give $32/(3\pi\,2.22^3)=31\%$, is outside its range here. Band nonparabolicity, overlaps below one and the $q$ dependence of screening all act on the scale of the zone and are absent from the model, so neither energy is a prediction for LiF. The grid estimate is sturdier. The shift $(\alpha-s)/\varepsilon L$ depends only on the long-wavelength head of the screened interaction, and the cubic term needs only $\langle r^2\rangle$ of the actual exciton, plus the finite part of the kernel at $q\to0$, the analogue of $\pi/\beta^2V$; in a crystal that part can depend on the direction of $\mathbf q$, which changes the coefficient of $\Delta^3$ by an amount not computed here. The tolerances in the table are fractions of $\mathrm{Ry}^*$; measured against the zone-limited binding of $0.88\,\mathrm{Ry}^*$, the entries set by the linear term grow by about $1/0.88$. The entries $N=5$ and $7$ rest on the hydrogenic tail and indicate only a scale of several points per direction. In a non-cubic crystal the head depends on the direction of $\mathbf q$, the linear law survives with a different constant, and $s$ must be computed with the same anisotropic kernel for the cancellation to occur.

## Table of computed values

```
alpha sc 2.8373, fcc 2.8883; C 7.6741; s cube 2.4427, sphere 2.4814
fcc coefficient of a*Delta: dropped 0.9194, sphere 0.1295
sc coefficient of a*Delta: dropped 0.9031, cube 0.1256
Madelung coefficient of (a Delta)^3: 0.0507; 18 zeta(3) = 21.637
erf test, beta*a = 2.0: E0 -0.412962 (2Ry*), <r erf> 1.8016 a, <r^2> 4.2531 a^2
 fcc L/a=16: E-E0 0.178116, alpha/L 0.180518, cubic 0.002366 (2Ry*), ratio 1.015
 fcc L/a=18: E-E0 0.158786, alpha/L 0.160460, cubic 0.001662 (2Ry*), ratio 1.007
 sc L/a=18: E-E0 0.155949, alpha/L 0.157628, cubic 0.001662 (2Ry*), ratio 1.010
 averaged sc L/a=16: E-E0 0.007666, quadratic 0.011577, cubic -0.003744 (2Ry*)
 averaged sc L/a=20: E-E0 0.005426, quadratic 0.007409, cubic -0.001917 (2Ry*)
pure Coulomb, fcc, K a = 12; binding error in % of Ry*
 L/a=6 aDelta=1.047: dropped -79.1, sphere 3.59, Madelung 17.15, 4pi u^3 5.82
 L/a=7 aDelta=0.898: dropped -73.7, sphere -2.83, Madelung 8.80, 4pi u^3 3.66
 L/a=8 aDelta=0.785: dropped -67.7, sphere -5.62, Madelung 4.55, 4pi u^3 2.45
 L/a=10 aDelta=0.628: dropped -56.2, sphere -6.56, Madelung 1.58, 4pi u^3 1.26
 L/a=11 aDelta=0.571: dropped -51.4, sphere -6.32, Madelung 1.08, 4pi u^3 0.94
 L/a=12 aDelta=0.524: dropped -47.3, sphere -5.99, Madelung 0.79, 4pi u^3 0.73
cutoff law, K a = 8 vs 12: computed/leading 0.784
coarse limit L/a=0.1, dropped: E_b 0.0753 Ry*, second order 0.0744 Ry*
cubic law alone, 5%: L/a 6.31
cubic law alone, 1%: L/a 10.79
need dropped 5%: L/a 115.51, a Delta 0.0544
need sphere 5%: L/a 15.19, a Delta 0.4138
need Madelung 5%: L/a 7.85, a Delta 0.8000
need dropped 1%: L/a 577.65, a Delta 0.0109
need sphere 1%: L/a 81.19, a Delta 0.0774
need Madelung 1%: L/a 11.23, a Delta 0.5597
need all-cell average (sc) 1%: L/a 19.57, a Delta 0.3211
cutoff for 1%: K a 6.98; k-points inside at Madelung 1% spacing 8111
GaAs rough inputs: mu 0.06, eps 11.0, a0 5.7 A
 a 97.016 A, 1/a 0.01031 1/A, Ry* 0.00675 eV, cell^(1/3) 3.591 A
 K_BZ a 105.31, 1s weight outside 1.57e-10
 dropped 5%: Delta 5.607e-04 1/A, N 3121
 sphere 5%: Delta 4.265e-03 1/A, N 411
 Madelung 5%: Delta 8.247e-03 1/A, N 213
 dropped 1%: Delta 1.121e-04 1/A, N 15608
 sphere 1%: Delta 7.977e-04 1/A, N 2194
 Madelung 1%: Delta 5.769e-03 1/A, N 304
 N^3 at Madelung 1%: 2.81e+07
 20^3 grid: L/a 0.740, a Delta 8.49
 20^3 E_b: dropped 0.00055 eV, sphere 0.04578 eV, Madelung 0.05319 eV
LiF rough inputs: mu 0.7, eps 1.9, a0 4.0 A
 a 1.436 A, 1/a 0.69621 1/A, Ry* 2.63822 eV, cell^(1/3) 2.520 A
 K_BZ a 2.22, 1s weight outside 2.22e-02
 dropped 5%: Delta 3.787e-02 1/A, N 66
 sphere 5%: Delta 2.881e-01 1/A, N 9
 Madelung 5%: Delta 5.570e-01 1/A, N 5
 dropped 1%: Delta 7.573e-03 1/A, N 330
 sphere 1%: Delta 5.388e-02 1/A, N 47
 Madelung 1%: Delta 3.897e-01 1/A, N 7
 bond length a0/2 2.00 A; k limited to K_BZ: E_b 0.88 Ry* = 2.32 eV
```
